# Positron spin-flip lines and the hyperfine splitting of trapped antihydrogen: verification in Python

```python
# Result under test: in ground-state antihydrogen the two positron spin-flip
# frequencies satisfy f_da - f_cb = a_hf at any common magnetic field B.
# Model: H/h = a_hf S.I - gamma_e B.S + gamma_p B.I   (all in Hz)
#   S, I     : dimensionless spins (1/2) of positron and antiproton
#   gamma_e  : g_e mu_B / h,  gamma_p : g_p mu_N / h  (both positive, Hz/T)
#   a_hf     : zero-field splitting between F=1 and F=0 (Hz)
# Levels a, b, c, d: rising energy at weak field, then followed continuously.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

h = const.h
g_e = abs(const.value("electron g factor"))
g_p = const.value("proton g factor")
mu_B = const.value("Bohr magneton")
mu_N = const.value("nuclear magneton")
a0 = const.value("Bohr radius")
gamma_e = g_e * mu_B / h
gamma_p = g_p * mu_N / h
mass_factor = 1 / (1 + const.m_e / const.m_p)
density0 = mass_factor**3 / (np.pi * a0**3)
a_hf = 2 / 3 * const.mu_0 * g_e * mu_B * g_p * mu_N * density0 / h

# Spin operators in the product space positron x antiproton
half_pauli = [np.array([[0, 1], [1, 0]], complex) / 2,
              np.array([[0, -1j], [1j, 0]]) / 2,
              np.array([[1, 0], [0, -1]], complex) / 2]
S = [np.kron(m, np.eye(2)) for m in half_pauli]
I = [np.kron(np.eye(2), m) for m in half_pauli]
coupling = sum(s @ i for s, i in zip(S, I))


def hamiltonian(field_vector, a=a_hf, ge=gamma_e, gp=gamma_p):
    H = a * coupling
    for k in range(3):
        H = H + field_vector[k] * (-ge * S[k] + gp * I[k])
    return H


def labelled_levels(B, a=a_hf, ge=gamma_e, gp=gamma_p):
    """Diagonalize; label by total spin projection, not by energy order."""
    energy, vec = np.linalg.eigh(hamiltonian((0, 0, B), a, ge, gp))
    proj = np.real(np.diag(vec.conj().T @ (S[2] + I[2]) @ vec))
    d = int(np.argmin(proj))
    b = int(np.argmax(proj))
    a_index, c = [k for k in range(4) if k not in (b, d)]
    assert abs(proj[d] + 1) < 1e-6 and abs(proj[b] - 1) < 1e-6
    index = dict(a=a_index, b=b, c=c, d=d)
    return ({k: energy[n] for k, n in index.items()},
            {k: vec[:, n] for k, n in index.items()})


def lines(B, **kw):
    E, _ = labelled_levels(B, **kw)
    return E["d"] - E["a"], E["c"] - E["b"]


# Contact factor 2/3: Biot-Savart field at the centre of a magnetised 1S cloud
def cloud(x, y, z):
    return np.exp(-2 * np.sqrt(x**2 + y**2 + z**2)) / np.pi


node_r, weight_r = np.polynomial.legendre.leggauss(80)
r = 10 * (node_r + 1)[:, None]
node_c, weight_c = np.polynomial.legendre.leggauss(12)
x, z = r * np.sqrt(1 - node_c**2), r * node_c
step = 1e-5
slope_x = (cloud(x + step, 0, z) - cloud(x - step, 0, z)) / (2 * step)
# curl of (0,0,n) gives the current; azimuthal symmetry gives 2 pi
integrand = -x * slope_x / r**3 * r**2 * 2 * np.pi
centre_field = 10 * weight_r @ integrand @ weight_c / (4 * np.pi)
contact_factor = centre_field / cloud(0, 0, 0)
assert abs(contact_factor - 2 / 3) < 1e-6

# Zero-field spectrum: triplet and singlet separated by a_hf
E_zero = np.linalg.eigvalsh(hamiltonian((0, 0, 0)))
zero_splitting = E_zero[3] - E_zero[0]
assert abs(zero_splitting - a_hf) < 0.01
assert E_zero[3] - E_zero[1] < 0.01

# Closed-form levels, line strengths and the main identity over many fields
for B in (1e-4, 0.01, 0.05, 0.1, 1.0, 1.01, 5.0, 12.0, 20.0):
    E, V = labelled_levels(B)
    R = np.hypot(a_hf, (gamma_e + gamma_p) * B)
    stretched = (gamma_e - gamma_p) * B / 2
    closed = dict(a=-a_hf / 4 - R / 2, b=a_hf / 4 - stretched,
                  c=-a_hf / 4 + R / 2, d=a_hf / 4 + stretched)
    assert all(abs(E[k] - closed[k]) < 0.01 for k in E)
    f_da, f_cb = lines(B)
    assert abs(f_da - (a_hf + 2 * stretched + R) / 2) < 0.01
    assert abs(f_cb - (-a_hf + 2 * stretched + R) / 2) < 0.01
    assert abs(f_da - f_cb - zero_splitting) < 0.01
    xB = (gamma_e + gamma_p) * B / a_hf
    strength = (1 + xB / np.sqrt(1 + xB**2)) / 2
    for upper, lower in (("d", "a"), ("c", "b")):
        element = abs(V[lower].conj() @ (2 * S[0]) @ V[upper])**2
        assert abs(element - strength) < 1e-6

# Arbitrary field direction: energy order gives the labels below the crossing
rng = np.random.default_rng(4)
for _ in range(20):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    e = np.linalg.eigvalsh(hamiltonian(rng.uniform(0.01, 10) * direction))
    assert abs((e[3] - e[0]) - (e[2] - e[1]) - zero_splitting) < 0.01

# Altered g factors move the lines but not their difference
shifted = lines(1.0, ge=gamma_e * 1.001, gp=gamma_p * 0.9)
assert abs(shifted[0] - lines(1.0)[0]) > 1e6
assert abs(shifted[0] - shifted[1] - zero_splitting) < 0.01

# States c and d rise with field (trapped at a minimum); a and b fall
B0 = 1.0
E_low, E_high = labelled_levels(B0 - 1e-3)[0], labelled_levels(B0 + 1e-3)[0]
assert all(E_high[k] > E_low[k] for k in "cd")
assert all(E_high[k] < E_low[k] for k in "ab")


# Crossing of c and d: numerical minimum of the gap against the closed form
def top_gap(B):
    e = np.linalg.eigvalsh(hamiltonian((0, 0, B)))
    return e[3] - e[2]


search = minimize_scalar(top_gap, bounds=(10, 19), method="bounded",
                         options={"xatol": 1e-8})
B_cross = a_hf * (gamma_e - gamma_p) / (2 * gamma_e * gamma_p)
assert abs(search.x - B_cross) < 1e-4 and search.fun < 1e4

# Field drift between the two measurements
drift = 1e-6
x0 = (gamma_e + gamma_p) * B0 / a_hf
slope_cb = ((gamma_e - gamma_p)
            + (gamma_e + gamma_p) * x0 / np.sqrt(1 + x0**2)) / 2
drift_error = lines(B0)[0] - lines(B0 + drift)[1] - zero_splitting
assert abs(drift_error + slope_cb * drift) < 0.1

E, V = labelled_levels(B0)
flip_strength = abs(V["a"].conj() @ (2 * S[0]) @ V["d"])**2
B_au = const.hbar / (const.e * a0**2)
print(f"positron g factor (magnitude, free): {g_e:.6f}")
print(f"antiproton g factor (magnitude): {g_p:.6f}")
print(f"gamma_e: {gamma_e/1e6:.3f} MHz/T")
print(f"gamma_p: {gamma_p/1e6:.4f} MHz/T")
print(f"reduced-mass ratio m_r/m_e: {mass_factor:.8f}")
print(f"density at antiproton: {density0:.5e} m^-3")
print(f"Biot-Savart contact factor: {contact_factor:.7f}")
print(f"leading contact coupling a_hf: {a_hf/1e6:.3f} MHz")
print(f"zero-field splitting, diagonalized: {zero_splitting/1e6:.3f} MHz")
print(f"zero-field splitting as energy: {h*zero_splitting:.5e} J")
print(f"example field: {B0:.2f} T")
print(f"x at example field: {x0:.4f}")
R0 = np.hypot(a_hf, (gamma_e + gamma_p) * B0)
print(f"R at example field: {R0/1e6:.3f} MHz")
print(f"(gamma_e-gamma_p)B at example field: {(gamma_e-gamma_p)*B0/1e6:.3f} MHz")
for name in "abcd":
    print(f"E_{name}/h at example field: {E[name]/1e6:.3f} MHz")
print(f"spin-flip strength at example field: {flip_strength:.6f}")
for B in (0.1, 1.0, 1.01, 5.0, 20.0):
    f_da, f_cb = lines(B)
    print(f"B={B:.2f} T: f_da={f_da/1e6:.3f} MHz, f_cb={f_cb/1e6:.3f} MHz, "
          f"difference={(f_da-f_cb)/1e6:.3f} MHz")
change = lines(1.01)[0] - lines(1.0)[0]
print(f"shift of f_da from 1.00 to 1.01 T: {change/1e6:.3f} MHz")
print(f"c-d crossing field: {search.x:.3f} T")
print(f"slope of f_cb at example field: {slope_cb/1e6:.3f} MHz/T")
print(f"assumed drift: {drift*1e6:.1f} microtesla")
print(f"error of splitting from drift: {drift_error/1e3:.3f} kHz")
print(f"atomic unit of field B_au: {B_au:.4e} T")
print(f"orbital-squeezing scale (B/B_au)^2: {(B0/B_au)**2:.2e}")
print(f"that scale times a_hf: {(B0/B_au)**2*a_hf:.3f} Hz")
print("success")
```

It prints:

```
positron g factor (magnitude, free): 2.002319
antiproton g factor (magnitude): 5.585695
gamma_e: 28024.951 MHz/T
gamma_p: 42.5775 MHz/T
reduced-mass ratio m_r/m_e: 0.99945568
density at antiproton: 2.14456e+30 m^-3
Biot-Savart contact factor: 0.6666667
leading contact coupling a_hf: 1420.485 MHz
zero-field splitting, diagonalized: 1420.485 MHz
zero-field splitting as energy: 9.41224e-25 J
example field: 1.00 T
x at example field: 19.7591
R at example field: 28103.451 MHz
(gamma_e-gamma_p)B at example field: 27982.374 MHz
E_a/h at example field: -14406.847 MHz
E_b/h at example field: -13636.066 MHz
E_c/h at example field: 13696.604 MHz
E_d/h at example field: 14346.308 MHz
spin-flip strength at example field: 0.999361
B=0.10 T: f_da=3682.228 MHz, f_cb=2261.743 MHz, difference=1420.485 MHz
B=1.00 T: f_da=28753.155 MHz, f_cb=27332.670 MHz, difference=1420.485 MHz
B=1.01 T: f_da=29033.227 MHz, f_cb=27612.742 MHz, difference=1420.485 MHz
B=5.00 T: f_da=140838.594 MHz, f_cb=139418.109 MHz, difference=1420.485 MHz
B=20.00 T: f_da=561210.169 MHz, f_cb=559789.684 MHz, difference=1420.485 MHz
shift of f_da from 1.00 to 1.01 T: 280.072 MHz
c-d crossing field: 16.656 T
slope of f_cb at example field: 28007.013 MHz/T
assumed drift: 1.0 microtesla
error of splitting from drift: -28.007 kHz
atomic unit of field B_au: 2.3505e+05 T
orbital-squeezing scale (B/B_au)^2: 1.81e-11
that scale times a_hf: 0.026 Hz
success
```
